# The Keesom attraction as a thermal average, and its cold limits: a program that tests the result

```python
"""
Thermal (Keesom) attraction of two freely rotating point dipoles.

Result under test: with lam = mu^2/(4 pi eps0 R^3) and x = lam/kT << 1,
    free energy F = -lam^2/(3 kT),  mean energy <U> = -2 lam^2/(3 kT) = 2 F.
Outside that range: classical dipoles lock at -2 lam when cold, while
quantum rotors (rotational constant B, lam << B) have at T = 0 the
attraction -lam^2/(6 B).
Symbols: u = U/lam, Q = orientation average of exp(-x u), b = B/kT.
Energies are in meV, distances in nm, temperatures in K.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq

# ---------- classical orientation averages by three-angle quadrature ----------
nodes, node_weights = np.polynomial.legendre.leggauss(80)
n_phi = 64
phi = 2 * np.pi * np.arange(n_phi) / n_phi
cos1 = nodes[:, None, None]
cos2 = nodes[None, :, None]
u_grid = (np.sqrt(1 - cos1**2) * np.sqrt(1 - cos2**2) * np.cos(phi)
          - 2 * cos1 * cos2)
grid_weight = (node_weights[:, None, None] * node_weights[None, :, None]
               / (4 * n_phi))


def classical(x):
    """Return ln Q and the Boltzmann mean of u at coupling x."""
    boltz = grid_weight * np.exp(-x * (u_grid + 2))
    total = boltz.sum()
    return 2 * x + np.log(total), (boltz * u_grid).sum() / total


mean_u = (grid_weight * u_grid).sum()
mean_u2 = (grid_weight * u_grid**2).sum()
assert abs(mean_u) < 1e-12
assert abs(mean_u2 - 2 / 3) < 1e-12


def reduced_integrand(c, x):
    s = np.sqrt(1 + 3 * c * c)
    return np.sinh(x * s) / (x * s)


for x in (0.3, 1.0, 5.0):
    q_reduced = quad(reduced_integrand, 0, 1, args=(x,), epsabs=0,
                     epsrel=1e-11)[0]
    assert abs(classical(x)[0] - np.log(q_reduced)) < 1e-9

# Weak coupling: leading terms and first corrections.
# The tolerances cover the next order in x^2.
x = 0.1
log_q, u_mean = classical(x)
assert abs((log_q - x**2 / 3) / x**4 / (-7 / 450) - 1) < 3e-3
assert abs((-u_mean - 2 * x / 3) / x**3 / (-14 / 225) - 1) < 5e-3

# Cold classical limit; the next terms are of order 1/x and 1/x^2.
x = 40.0
log_q, u_mean = classical(x)
assert abs(log_q - (2 * x - np.log(6 * x**2))) < 1 / x
assert abs(u_mean - (-2 + 2 / x)) < 1 / x**2

# ---------- worked example, classical part ----------
debye = 1e-21 / const.c
dipole_D = 1.5
temperature = 300.0
B = 0.1
k_meV = const.k / const.e * 1e3


def coupling(R_nm):
    joule = ((dipole_D * debye)**2
             / (4 * np.pi * const.epsilon_0 * (R_nm * 1e-9)**3))
    return joule / const.e * 1e3


def free_and_mean(R_nm, T):
    lam, kT = coupling(R_nm), k_meV * T
    log_q, u_mean = classical(lam / kT)
    return -kT * log_q, lam * u_mean


R = 0.5
kT = k_meV * temperature
lam = coupling(R)
F, U = free_and_mean(R, temperature)

# Entropy from the temperature derivative of F.
dT = 0.1
entropy = -(free_and_mean(R, temperature + dT)[0]
            - free_and_mean(R, temperature - dT)[0]) / (2 * dT)
assert abs(temperature * entropy / (U - F) - 1) < 1e-5
assert entropy < 0

# Force: derivative of F against the averaged mechanical force.
dR = 1e-4
F_plus, U_plus = free_and_mean(R + dR, temperature)
F_minus, U_minus = free_and_mean(R - dR, temperature)
force_from_F = -(F_plus - F_minus) / (2 * dR)
force_from_U = -(U_plus - U_minus) / (2 * dR)
force_average = 3 * U / R
assert abs(force_from_F / force_average - 1) < 1e-5
to_pN = 1e-3 * const.e / 1e-9 * 1e12

print(f"dipole moment of each molecule: {dipole_D} D")
print(f"kT at {temperature:.0f} K: {kT:.3f} meV")
print(f"unweighted mean of u^2: {mean_u2:.6f}")
print(f"R = {R} nm: coupling lam = {lam:.3f} meV, x = {lam / kT:.4f}")
print(f"  Keesom free energy: {-lam**2 / (3 * kT):.4f} meV")
print(f"  full classical free energy F: {F:.4f} meV")
print(f"  Keesom mean energy: {-2 * lam**2 / (3 * kT):.4f} meV")
print(f"  full classical mean energy <U>: {U:.4f} meV")
print(f"  T times entropy change: {temperature * entropy:.4f} meV")
print(f"  ratio F/<U>: {F / U:.4f}")
print(f"  mean radial force, -dF/dR: {force_from_F * to_pN:.3f} pN")
print(f"  false force, -d<U>/dR: {force_from_U * to_pN:.3f} pN")

print("x | F/F_Keesom | <U>/<U>_Keesom | F/<U>  (no units)")
for x in (0.1, 0.5, 1.0, 2.0, 5.0, 20.0):
    log_q, u_mean = classical(x)
    print(f"  {x:4.1f} | {log_q / (x**2 / 3):.4f} | "
          f"{-u_mean / (2 * x / 3):.4f} | {-log_q / (x * u_mean):.4f}")
x_ten = brentq(lambda y: classical(y)[0] / (y**2 / 3) - 0.9, 0.5, 4.0)
print(f"x where F is 10% weaker than the Keesom value: {x_ten:.3f}")

print(f"classical cooling at R = {R} nm; locked energy -2 lam = "
      f"{-2 * lam:.3f} meV")
print("T (K) | x | Keesom F (meV) | full F (meV) | full <U> (meV)")
for T in (300, 100, 30, 10):
    F_T, U_T = free_and_mean(R, T)
    print(f"  {T:3d} | {lam / (k_meV * T):.3f} | "
          f"{-lam**2 / (3 * k_meV * T):.3f} | {F_T:.3f} | {U_T:.3f}")


# ---------- quantum rotors ----------
def quantum_factor(b):
    """Second-order F divided by the Keesom F, for two identical rotors."""
    s = (nodes + 1) / 2
    J = np.arange(0, 150)[:, None]
    level = b * J * (J + 1)
    partition = ((2 * J + 1) * np.exp(-level)).sum()
    correlation = ((J + 1) * np.exp(-level - 2 * b * (J + 1) * s)
                   + J * np.exp(-level + 2 * b * J * s)).sum(axis=0)
    return (node_weights / 2 * (correlation / partition)**2).sum()


# Limits of the second-order formula: warm correction and cold plateau.
b = 0.01
assert abs((1 - quantum_factor(b)) / (2 * b / 3) - 1) < 0.05
b = 20.0
assert abs(quantum_factor(b) * b / 3 - 1 / 6) < 1e-6

# Direct diagonalization of two rotors coupled by the dipole energy.
J_max = 5
states = [(J, m) for J in range(J_max + 1) for m in range(-J, J + 1)]
index = {state: i for i, state in enumerate(states)}
size = len(states)
n_z = np.zeros((size, size))
n_plus = np.zeros((size, size))
for (J, m), i in index.items():
    if J < J_max:
        up = index[(J + 1, m)]
        norm = (2 * J + 1) * (2 * J + 3)
        n_z[up, i] = n_z[i, up] = np.sqrt(((J + 1)**2 - m**2) / norm)
        n_plus[index[(J + 1, m + 1)], i] = -np.sqrt(
            (J + m + 1) * (J + m + 2) / norm)
    if (J - 1, m + 1) in index:
        n_plus[index[(J - 1, m + 1)], i] = np.sqrt(
            (J - m) * (J - m - 1) / ((2 * J - 1) * (2 * J + 1)))
n_minus = n_plus.T
# The axis must be a unit vector with commuting components below the cutoff.
inner = J_max**2
length2 = n_z @ n_z + (n_plus @ n_minus + n_minus @ n_plus) / 2
assert np.allclose(length2[:inner, :inner], np.eye(inner), atol=1e-12)
commutator = n_plus @ n_z - n_z @ n_plus
assert np.allclose(commutator[:inner, :inner], 0, atol=1e-12)

R_far = 5.0
lam_far = coupling(R_far)
rotor = np.array([B * J * (J + 1) for J, m in states])
free_levels = np.add.outer(rotor, rotor).ravel()
V = lam_far * ((np.kron(n_plus, n_minus) + np.kron(n_minus, n_plus)) / 2
               - 2 * np.kron(n_z, n_z))
levels, vectors = np.linalg.eigh(np.diag(free_levels) + V)
ground = vectors[:, 0]
E_ground = levels[0]
V_ground = ground @ V @ ground
K_ground = ground @ (free_levels * ground)
E_formula = -lam_far**2 / (6 * B)
# Tolerances cover fourth-order terms, relative size (lam/B)^2 times a few %.
assert abs(E_ground / E_formula - 1) < 5e-3
assert abs(V_ground / (2 * E_ground) - 1) < 5e-3
assert abs(K_ground / (-E_ground) - 1) < 1e-2

for kT_over_B in (1.0, 2.0):
    kT_test = kT_over_B * B
    F_diag = -kT_test * np.log(np.exp(-levels / kT_test).sum()
                               / np.exp(-free_levels / kT_test).sum())
    F_second = -lam_far**2 / (3 * kT_test) * quantum_factor(1 / kT_over_B)
    assert abs(F_diag / F_second - 1) < 1e-2
    print(f"two quantum rotors, kT = {kT_over_B:.0f} B: F diagonalized "
          f"{F_diag * 1e3:.5f}, second order {F_second * 1e3:.5f} micro-eV")

print(f"rotational constant B: {B} meV; B/kT at 300 K: {B / kT:.5f}")
print(f"quantum F / Keesom F at 300 K: {quantum_factor(B / kT):.5f}")
print(f"R = {R_far} nm: lam = {lam_far * 1e3:.3f} micro-eV, "
      f"lam/B = {lam_far / B:.4f}")
print(f"  T = 0 energy shift, diagonalized: {E_ground * 1e3:.5f} micro-eV")
print(f"  T = 0 energy shift, -lam^2/(6B): {E_formula * 1e3:.5f} micro-eV")
print(f"  T = 0 mean dipole energy <V>: {V_ground * 1e3:.5f} micro-eV")
print(f"  T = 0 rotational kinetic energy: {K_ground * 1e3:.5f} micro-eV")
print(f"  Keesom F at 300 K: {-lam_far**2 / (3 * kT) * 1e3:.6f} micro-eV")
print("kT/B | second-order quantum F | Keesom F  (unit lam^2/B)")
for ratio in (0.1, 0.5, 1.0, 3.0, 10.0):
    keesom = -1 / (3 * ratio)
    print(f"  {ratio:4.1f} | {keesom * quantum_factor(1 / ratio):.5f} | "
          f"{keesom:.5f}")

print("all good")
```

It prints:

```
dipole moment of each molecule: 1.5 D
kT at 300 K: 25.852 meV
unweighted mean of u^2: 0.666667
R = 0.5 nm: coupling lam = 11.235 meV, x = 0.4346
  Keesom free energy: -1.6275 meV
  full classical free energy F: -1.6134 meV
  Keesom mean energy: -3.2549 meV
  full classical mean energy <U>: -3.1992 meV
  T times entropy change: -1.5858 meV
  ratio F/<U>: 0.5043
  mean radial force, -dF/dR: -3.075 pN
  false force, -d<U>/dR: -6.047 pN
x | F/F_Keesom | <U>/<U>_Keesom | F/<U>  (no units)
   0.1 | 0.9995 | 0.9991 | 0.5002
   0.5 | 0.9886 | 0.9776 | 0.5057
   1.0 | 0.9577 | 0.9193 | 0.5209
   2.0 | 0.8662 | 0.7681 | 0.5638
   5.0 | 0.6215 | 0.4662 | 0.6665
  20.0 | 0.2419 | 0.1424 | 0.8496
x where F is 10% weaker than the Keesom value: 1.653
classical cooling at R = 0.5 nm; locked energy -2 lam = -22.469 meV
T (K) | x | Keesom F (meV) | full F (meV) | full <U> (meV)
  300 | 0.435 | -1.627 | -1.613 | -3.199
  100 | 1.304 | -4.882 | -4.552 | -8.540
   30 | 4.346 | -16.275 | -10.817 | -16.679
   10 | 13.037 | -48.824 | -16.549 | -20.690
two quantum rotors, kT = 1 B: F diagonalized -0.21563, second order -0.21569 micro-eV
two quantum rotors, kT = 2 B: F diagonalized -0.15072, second order -0.15074 micro-eV
rotational constant B: 0.1 meV; B/kT at 300 K: 0.00387
quantum F / Keesom F at 300 K: 0.99742
R = 5.0 nm: lam = 11.235 micro-eV, lam/B = 0.1123
  T = 0 energy shift, diagonalized: -0.21031 micro-eV
  T = 0 energy shift, -lam^2/(6B): -0.21036 micro-eV
  T = 0 mean dipole energy <V>: -0.42052 micro-eV
  T = 0 rotational kinetic energy: 0.21021 micro-eV
  Keesom F at 300 K: -0.001627 micro-eV
kT/B | second-order quantum F | Keesom F  (unit lam^2/B)
   0.1 | -0.16667 | -3.33333
   0.5 | -0.17945 | -0.66667
   1.0 | -0.17088 | -0.33333
   3.0 | -0.08897 | -0.11111
  10.0 | -0.03118 | -0.03333
all good
```
